# Polarizability Contribution to the Field-Lowered Barrier of Bond Breaking: a numerical check

```python
"""
Result under test: if the polarizability volume of a bond rises by da between
its minimum and its saddle, this rise changes the barrier in a local field F by
    -(1/2) * 4 pi eps0 * da * F^2,
about -0.35 meV for da = 1 cubic angstrom and F = 10 MV/cm.
Symbols: F local field, E macroscopic field, k static relative permittivity,
q ionic charge, d hop length, B zero-field barrier, K curvature of the
potential at the minimum (equal in size at the saddle).
Barrier energies are in eV and lengths in angstrom unless a name says otherwise;
the H2 solver works in atomic units and the dipole sums in reduced units.
The example is a fluoride ion hopping into a vacancy in CaF2, rough inputs.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar
from pyscf import gto

ANGSTROM = 1e-10
BOHR = const.physical_constants["Bohr radius"][0] / ANGSTROM
HARTREE = const.physical_constants["Hartree energy in eV"][0]
FIELD_AU = const.physical_constants["atomic unit of electric field"][0]


def polarization_gain(volume, field_si):
    """Half alpha F squared in eV; volume in cubic angstrom, field in V/m."""
    alpha = 4 * np.pi * const.epsilon_0 * volume * ANGSTROM**3
    return 0.5 * alpha * field_si**2 / const.e


# ---------------- inputs ----------------
delta_volume = 1.0          # cubic angstrom
local_mvcm = 10.0
local_si = local_mvcm * 1e8
hop = 2.73
barrier0 = 0.5
k_static = 6.8
n_squared = 2.04
charge = 1.0                # elementary charges
temperature = 378.0
gain = polarization_gain(delta_volume, local_si)
assert abs(gain * 1e3 - 0.35) < 0.005


# ---------------- H2: quantum energies against induced dipoles ----------------
def hydrogen_solver(bond):
    """Two-electron full CI of H2 along z; returns a function of the field."""
    mol = gto.M(atom=[["H", (0, 0, -bond / 2)], ["H", (0, 0, bond / 2)]],
                basis="aug-cc-pvdz", verbose=0)
    weights, vectors = eigh(mol.intor("int1e_ovlp"))
    x = (vectors / np.sqrt(weights)) @ vectors.T
    n = len(x)
    core = x.T @ (mol.intor("int1e_kin") + mol.intor("int1e_nuc")) @ x
    z = x.T @ mol.intor("int1e_r")[2] @ x
    eri = mol.intor("int2e").reshape(n, n, n, n)
    eri = np.einsum("pqrs,pi,qj,rk,sl->ijkl", eri, x, x, x, x, optimize=True)
    one = np.eye(n)
    ham = np.kron(core, one) + np.kron(one, core)
    ham = ham + eri.transpose(0, 2, 1, 3).reshape(n * n, n * n)
    position = np.kron(z, one) + np.kron(one, z)

    def solve(field):
        value, state = eigh(ham + field * position, subset_by_index=[0, 0])
        state = state[:, 0]
        return value[0], -state @ position @ state
    return solve


bonds = (0.74, 1.20)
field_au = local_si / FIELD_AU
h2_volume, h2_shift = [], []
for bond in bonds:
    solve = hydrogen_solver(bond)
    h2_shift.append((solve(field_au)[0] - solve(0.0)[0]) * HARTREE)
    weak = field_au / 2
    h2_volume.append(solve(weak)[1] / weak * BOHR**3)
h2_rise = h2_volume[1] - h2_volume[0]
h2_direct = h2_shift[1] - h2_shift[0]
h2_formula = -polarization_gain(h2_rise, local_si)
assert h2_rise > 0
assert abs(h2_direct / h2_formula - 1) < 5e-3   # room for higher field orders

# ---------------- local field in a slab of cubic dipoles ----------------
radius = 150
grid = np.arange(-radius, radius + 1)
rho2 = (grid[:, None]**2 + grid[None, :]**2).ravel().astype(float)
rho2 = rho2[rho2 <= radius**2]
slab_sum = 0.0
for height in range(-4, 5):
    r2 = rho2 + height**2
    r2 = r2[r2 > 0]
    slab_sum += np.sum(3 * height**2 / r2**2.5 - 1 / r2**1.5)
    slab_sum -= 2 * np.pi * radius**2 / (radius**2 + height**2)**1.5
# depolarizing field -4 pi P plus Lorentz field 4 pi P / 3, with P = 1
slab_expected = -4 * np.pi + 4 * np.pi / 3
assert abs(slab_sum - slab_expected) < 1e-3
lorentz = (k_static + 2) / 3
macro_mvcm = local_mvcm / lorentz

# ---------------- response of neighbouring dipoles ----------------
fluoride_volume = 3 * hop**3 / (4 * np.pi) * (n_squared - 1) / (n_squared + 2)
side = 7
axis = (np.arange(side) - side // 2) * hop
sites = np.array(np.meshgrid(axis, axis, axis, indexing="ij")).reshape(3, -1).T
count = len(sites)
center = count // 2
separation = sites[:, None, :] - sites[None, :, :]
distance = np.linalg.norm(separation, axis=2)
np.fill_diagonal(distance, 1.0)
tensor = 3 * separation[:, :, :, None] * separation[:, :, None, :]
tensor = tensor / distance[:, :, None, None]**5
tensor -= np.eye(3) / distance[:, :, None, None]**3
tensor[np.arange(count), np.arange(count)] = 0.0
coupling = tensor.transpose(0, 2, 1, 3).reshape(3 * count, 3 * count)
external = np.tile([0.0, 0.0, 1.0], count)


def lattice_state(center_volume):
    """Minimum energy and the local field at the central site."""
    volumes = np.full(count, fluoride_volume)
    volumes[center] = center_volume
    matrix = np.diag(np.repeat(1 / volumes, 3)) - coupling
    dipoles = np.linalg.solve(matrix, external)
    energy = 0.5 * dipoles @ matrix @ dipoles - external @ dipoles
    return energy, dipoles[3 * center:3 * center + 3] / center_volume


energy_old, field_old = lattice_state(fluoride_volume)
energy_new, field_new = lattice_state(fluoride_volume + delta_volume)
lattice_direct = energy_new - energy_old
lattice_formula = -0.5 * delta_volume * field_old @ field_new
assert abs(lattice_direct / lattice_formula - 1) < 1e-7
neighbour_factor = lattice_direct / (-0.5 * delta_volume * field_old @ field_old)

# ---------------- barrier with moving stationary points ----------------
force = charge * macro_mvcm * 0.01          # 1 MV/cm = 0.01 V/angstrom
curvature = 2 * np.pi**2 * barrier0 / hop**2
shift = force / curvature
linear_work = force * hop / 2
relaxation = force**2 / curvature


def numerical_barrier(pull, gain_size, shape):
    def energy(x):
        periodic = barrier0 / 2 * (1 - np.cos(2 * np.pi * x / hop))
        return periodic - pull * x - gain_size * shape(x)
    options = {"xatol": 1e-9}
    low = minimize_scalar(energy, bounds=(-hop / 4, hop / 4),
                          method="bounded", options=options)
    high = minimize_scalar(lambda x: -energy(x), bounds=(hop / 4, 3 * hop / 4),
                           method="bounded", options=options)
    return -high.fun - low.fun


def smooth_rise(x):
    return np.sin(np.pi * x / hop)**2


def linear_rise(x):
    return 2 * x / hop


bare = numerical_barrier(0.0, 0.0, smooth_rise)
tilted = numerical_barrier(force, 0.0, smooth_rise)
full = numerical_barrier(force, gain, smooth_rise)
lowering_smooth = tilted - full
lowering_linear = tilted - numerical_barrier(force, gain, linear_rise)
relaxation_numeric = tilted - bare + linear_work
assert abs(bare - barrier0) < 1e-10
assert abs(relaxation_numeric / relaxation - 1) < 2e-3   # next order in field
assert abs(lowering_smooth / gain - 1) < 5e-3
assert abs(lowering_linear / (gain * (1 - 4 * shift / hop)) - 1) < 5e-3

# ---------------- consequences and neglected effects ----------------
thermal = const.k * temperature / const.e
thermal_field = local_mvcm * np.sqrt(thermal / gain)
crossover_field = local_mvcm * linear_work / gain
saddle_volume = fluoride_volume + delta_volume
uneven_extra = (polarization_gain(saddle_volume, 1.1 * local_si)
                - polarization_gain(saddle_volume, local_si))
mass = 18.998 * const.atomic_mass
omega = np.sqrt(curvature * const.e / ANGSTROM**2 / mass)
quantum = const.hbar * omega / const.e
tunnel_percent = 100 * (quantum / thermal)**2 / 24
assert abs(polarization_gain(delta_volume, thermal_field * 1e8) / thermal - 1) < 1e-9


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Polarizability-volume increase", delta_volume, "A^3", 1)
show("Local field", local_mvcm, "MV/cm", 1)
alpha_si = 4 * np.pi * const.epsilon_0 * delta_volume * ANGSTROM**3
print(f"Increase in SI polarizability: {alpha_si:.4e} C m^2/V")
print(f"Barrier lowering in joule: {gain * const.e:.3e} J")
show("Barrier lowering by polarizability", gain * 1e3, "meV", 4)
print("-- H2, full CI in aug-cc-pVDZ, field along the bond")
for bond, volume, energy in zip(bonds, h2_volume, h2_shift):
    show(f"Polarizability volume at {bond:.2f} A", volume, "A^3")
    show(f"Energy shift at {bond:.2f} A", energy * 1e3, "meV", 4)
show("Rise of polarizability volume", h2_rise, "A^3")
show("Change of stretching energy, direct", h2_direct * 1e3, "meV", 4)
show("Change of stretching energy, formula", h2_formula * 1e3, "meV", 4)
print("-- CaF2 vacancy hop, rough inputs")
show("Hop length", hop, "A", 2)
show("Zero-field barrier", barrier0, "eV", 2)
show("Static relative permittivity", k_static, "", 1)
show("Squared refractive index", n_squared, "", 2)
show("Ionic charge", charge, "e", 1)
show("Temperature", temperature, "K", 0)
show("Slab dipole sum, computed", slab_sum, "p/a^3", 4)
show("Slab dipole sum, Lorentz value", slab_expected, "p/a^3", 4)
show("Local over macroscopic field", lorentz, "")
show("Macroscopic field", macro_mvcm, "MV/cm", 2)
show("Polarizability volume per fluoride", fluoride_volume, "A^3", 2)
show("Curvature at minimum", curvature, "eV/A^2")
show("Shift of stationary points", shift, "A", 4)
show("Linear work to saddle", linear_work * 1e3, "meV", 1)
show("Linear work if E equals F", charge * local_mvcm * 0.01 * hop / 2 * 1e3, "meV", 1)
show("Linear work over polarizability term", linear_work / gain, "", 0)
show("Barrier rise by relaxation, formula", relaxation * 1e3, "meV")
show("Barrier rise by relaxation, numerical", relaxation_numeric * 1e3, "meV")
show("Net quadratic barrier change, one-coordinate model", (relaxation - gain) * 1e3, "meV")
show("Total barrier change, one-coordinate model", (full - bare) * 1e3, "meV", 2)
show("Polarizability lowering, smooth rise", lowering_smooth * 1e3, "meV", 4)
show("Polarizability lowering, linear rise", lowering_linear * 1e3, "meV", 4)
show("Factor from neighbouring dipoles, electronic response only", neighbour_factor, "")
show("Extra lowering, saddle field 10% larger", uneven_extra * 1e3, "meV")
show("Thermal energy", thermal * 1e3, "meV", 2)
show("Rate factor from polarizability", np.exp(gain / thermal), "", 4)
show("Rate factor from linear work", np.exp(linear_work / thermal), "", 2)
show("Local field where term equals kT, nuclei clamped", thermal_field, "MV/cm", 0)
show("Formal local field where term equals linear work, no barrier left there", crossover_field, "MV/cm", 0)
show("Vibrational quantum at barrier", quantum * 1e3, "meV", 1)
show("Leading tunnelling rate correction", tunnel_percent, "%", 2)
print("all assertions hold")
```

Printed output:

```
Polarizability-volume increase: 1.0 A^3
Local field: 10.0 MV/cm
Increase in SI polarizability: 1.1127e-40 C m^2/V
Barrier lowering in joule: 5.563e-23 J
Barrier lowering by polarizability: 0.3472 meV
-- H2, full CI in aug-cc-pVDZ, field along the bond
Polarizability volume at 0.74 A: 0.967 A^3
Energy shift at 0.74 A: -0.3359 meV
Polarizability volume at 1.20 A: 1.973 A^3
Energy shift at 1.20 A: -0.6851 meV
Rise of polarizability volume: 1.006 A^3
Change of stretching energy, direct: -0.3492 meV
Change of stretching energy, formula: -0.3492 meV
-- CaF2 vacancy hop, rough inputs
Hop length: 2.73 A
Zero-field barrier: 0.50 eV
Static relative permittivity: 6.8
Squared refractive index: 2.04
Ionic charge: 1.0 e
Temperature: 378 K
Slab dipole sum, computed: -8.3776 p/a^3
Slab dipole sum, Lorentz value: -8.3776 p/a^3
Local over macroscopic field: 2.933
Macroscopic field: 3.41 MV/cm
Polarizability volume per fluoride: 1.25 A^3
Curvature at minimum: 1.324 eV/A^2
Shift of stationary points: 0.0257 A
Linear work to saddle: 46.5 meV
Linear work if E equals F: 136.5 meV
Linear work over polarizability term: 134
Barrier rise by relaxation, formula: 0.878 meV
Barrier rise by relaxation, numerical: 0.878 meV
Net quadratic barrier change, one-coordinate model: 0.530 meV
Total barrier change, one-coordinate model: -46.00 meV
Polarizability lowering, smooth rise: 0.3466 meV
Polarizability lowering, linear rise: 0.3341 meV
Factor from neighbouring dipoles, electronic response only: 1.051
Extra lowering, saddle field 10% larger: 0.164 meV
Thermal energy: 32.57 meV
Rate factor from polarizability: 1.0107
Rate factor from linear work: 4.17
Local field where term equals kT, nuclei clamped: 97 MV/cm
Formal local field where term equals linear work, no barrier left there: 1340 MV/cm
Vibrational quantum at barrier: 17.1 meV
Leading tunnelling rate correction: 1.14 %
all assertions hold
```
